# Jamming coverage of dimers adsorbed at random on a line

## Four sites

Take a row of four empty sites. A diatomic molecule lands on two neighbouring sites, dissociates, and leaves one atom on each. The atoms neither move nor desorb. The first molecule has three pairs to choose from, all equally likely.

If it takes the left or the right pair, the two remaining sites are neighbours and a later molecule fills them. If it takes the middle pair, the two end sites are left alone and no molecule can use them. The mean number of sites left empty is therefore

\[
V_4=\tfrac23\cdot 0+\tfrac13\cdot 2=\tfrac23 .
\]

After a middle landing the row is jammed: sites are free, but no two free sites are adjacent. For a long row the mean filled fraction tends to \(1-e^{-2}\approx0.8647\).

The assumptions are these. Landing attempts on each nearest-neighbour pair, called a bond, form independent Poisson processes of equal rate \(k\). An attempt succeeds if both sites are empty and fails otherwise. The row is initially empty, adsorption is irreversible, and nothing adsorbs on a single site. Coverage \(\theta\) means the expected fraction of filled sites.

## First derivation: a row that splits

Let \(V_L\) be the mean final number of vacancies on an open row of \(L\) sites. Clearly \(V_0=0\) and \(V_1=1\). For \(L\ge2\) there are \(L-1\) bonds, and the first molecule is equally likely to take any of them. If it occupies sites \(i\) and \(i+1\), it leaves a row of \(i-1\) sites on its left and one of \(L-i-1\) sites on its right. No later molecule can bridge the two. Because Poisson processes have no memory, the next attempt within either piece is again equally likely on each of its bonds, so each piece is a smaller copy of the original problem:

\[
V_L=\frac1{L-1}\sum_{i=1}^{L-1}\left(V_{i-1}+V_{L-i-1}\right)
=\frac2{L-1}\sum_{j=0}^{L-2}V_j .
\]

The factor 2 arises because the left and right pieces run through the same set of lengths.

To solve this recursion, define \(G(x)=\sum_{L\ge0}V_Lx^L\), which converges for \(|x|<1\) because \(0\le V_L\le L\). Multiply the recursion by \((L-1)x^L\) and sum over \(L\ge2\). On the left the sum may be extended to \(L=0\), since the added terms, \(-V_0\) and \(0\cdot V_1x\), vanish. It equals \(xG'-G\). On the right, exchanging the order of summation gives

\[
2\sum_{j\ge0}V_j\sum_{L\ge j+2}x^L
=2\sum_{j\ge0}V_j\frac{x^{j+2}}{1-x}
=\frac{2x^2}{1-x}\,G .
\]

Dividing \(xG'-G=2x^2G/(1-x)\) by \(xG\), and using \(x/(1-x)=-1+1/(1-x)\), we obtain

\[
\frac{G'}{G}=\frac1x-2+\frac2{1-x},
\qquad
G=\frac{x\,e^{-2x}}{(1-x)^2}.
\]

The constant of integration is fixed by \(V_1=1\), the coefficient of \(x\). Now \(x/(1-x)^2=\sum_m m\,x^m\) and \(e^{-2x}=\sum_j(-2)^jx^j/j!\), so the coefficient of \(x^L\) is

\[
V_L=\sum_{j=0}^{L-1}(L-j)\frac{(-2)^j}{j!}.
\]

For \(L=4\) this is \(4-6+4-\tfrac43=\tfrac23\), as found above.

For large \(L\), extend the sum to infinity. The two parts are

\[
L\sum_{j\ge0}\frac{(-2)^j}{j!}=Le^{-2},
\qquad
-\sum_{j\ge1}\frac{(-2)^j}{(j-1)!}=2e^{-2}.
\]

The terms added in this way start at \(j=L+1\), because the term \(j=L\) is zero. For \(L\ge3\) they alternate in sign and decrease in size, so their sum is no larger than the first of them:

\[
\left|V_L-(L+2)e^{-2}\right|\le\frac{2^{L+1}}{(L+1)!}.
\]

At \(L=8\) the finite sum gives \(V_8=142/105=1.3524\), while \((L+2)e^{-2}=1.3534\). The coverage of a long open row is thus

\[
\theta_L=1-\frac{V_L}{L}\simeq1-e^{-2}-\frac{2e^{-2}}{L}
\;\longrightarrow\;1-e^{-2}.
\]

The \(1/L\) term comes from the ends. On a closed ring of \(L\) sites the first molecule leaves an open row of \(L-2\) sites, so the mean number of vacancies is \(V_{L-2}\simeq Le^{-2}\), and the \(1/L\) correction to the coverage is absent.

## Second derivation: probabilities of empty strings

Now take an infinite row and follow it in time. Let \(E_n(t)\) be the probability that \(n\) given consecutive sites are all empty. By translation symmetry it does not depend on where the string lies, and \(\theta=1-E_1\).

An empty string is destroyed when a molecule takes at least one of its sites. There are \(n-1\) bonds inside the string, and both sites of each are already known to be empty. Two more bonds straddle the ends. For these the site just outside must also be empty, which makes a string of \(n+1\) empty sites. Hence

\[
\frac{dE_n}{dt}=-k\left[(n-1)E_n+2E_{n+1}\right],\qquad E_n(0)=1 .
\]

Each equation calls on the next. To remove the first term, set \(F_n=e^{(n-1)kt}E_n\). Differentiating the exponential gives \(+(n-1)kF_n\), which cancels that term. What remains is

\[
\frac{dF_n}{dt}=-2k\,e^{(n-1)kt}E_{n+1}=-2k\,e^{-kt}F_{n+1},
\]

because \(E_{n+1}=e^{-nkt}F_{n+1}\). With the new variable \(\tau=1-e^{-kt}\), for which \(d\tau/dt=ke^{-kt}\), this becomes

\[
\frac{dF_n}{d\tau}=-2F_{n+1},\qquad F_n(0)=1 .
\]

The function \(F_n=e^{-2\tau}\), the same for every \(n\), satisfies these equations. Since the set is infinite, it must still be shown that no other solution is admissible. Integrating \(M\) times gives

\[
F_n(\tau)=\sum_{m=0}^{M-1}\frac{(-2\tau)^m}{m!}+R_M,
\qquad
R_M=(-2)^M\int_0^\tau\frac{(\tau-s)^{M-1}}{(M-1)!}F_{n+M}(s)\,ds .
\]

A probability obeys \(E_{n+M}\le1\), so \(F_{n+M}(s)\le(1-s)^{-(n+M-1)}\). Moreover \((\tau-s)/(1-s)\le\tau\), because \(\tau(1-s)-(\tau-s)=s(1-\tau)\ge0\). Therefore

\[
|R_M|\le\frac{2(2\tau)^{M-1}}{(M-1)!}\int_0^\tau\frac{ds}{(1-s)^n}.
\]

At any finite time \(\tau<1\), the integral is finite, and the factorial drives \(R_M\) to zero as \(M\) grows. The series is then that of \(e^{-2\tau}\), and

\[
E_n(t)=e^{-(n-1)kt}\exp\!\left[-2\left(1-e^{-kt}\right)\right],
\]

\[
\theta(t)=1-\exp\!\left[-2\left(1-e^{-kt}\right)\right]\;\longrightarrow\;1-e^{-2}.
\]

At short times \(\theta\simeq2kt\): each site belongs to two bonds. At long times \(E_2\to0\) while \(E_1\to e^{-2}\), so the vacancies that survive are isolated. The limit is approached as

\[
\theta(\infty)-\theta(t)=e^{-2}\left[\exp\!\left(2e^{-kt}\right)-1\right]\simeq2e^{-2}e^{-kt}.
\]

If the pressure varies, \(kt\) is replaced by the dose \(\int k\,dt\), since \(k\) enters every equation as a common factor.

### Sticking during filling

The probability that an attempt succeeds, relative to the clean surface, is \(E_2=e^{-kt}E_1\). From \(\ln(1-\theta)=-2(1-e^{-kt})\) we have \(e^{-kt}=1+\tfrac12\ln(1-\theta)\), so

\[
E_2=(1-\theta)\left[1+\tfrac12\ln(1-\theta)\right].
\]

If neighbouring sites were uncorrelated, the result would be \((1-\theta)^2\). At small coverage the two laws are \(1-\tfrac32\theta\) and \(1-2\theta\). The first slope can be counted directly: there are \(\theta/2\) molecules per site, and each blocks three bonds. At \(\theta=0.5\) the values are 0.327 and 0.250. The laws cross at \(\theta=0.797\), and at \(\theta=0.85\) they give 0.0077 and 0.0225. Early in the filling, an empty site has an empty neighbour more often than chance would give; near jamming, less often. The uncorrelated law leads to \(d\theta/dt=2k(1-\theta)^2\), hence \(\theta=1-1/(1+2kt)\), which fills the row completely and misses jamming.

## What each derivation assumes

As given above, both derivations assume irreversible adsorption, an initially empty row and equal rates on all empty bonds. They use these assumptions differently.

The splitting argument uses the order of events and says nothing about their times. The recursion as written requires that the first landing in each fragment be uniformly distributed and that fragments not influence one another. It does not need translation symmetry, and so it handles finite rows and supplies the end correction.

The string equations, as written here, need translation symmetry. In return they give the whole time dependence and the sticking probability. Both methods can be extended to other initial states. Suppose each site is blocked beforehand, independently, with probability \(1-a\). Then \(F_n(0)=a^n\), the repeated integration gives \(F_n=a^ne^{-2a\tau}\) with the same bound on the remainder, and the final vacant fraction is \(a\,e^{-2a}\). Splitting gives the same value: per site, a free piece of \(L\) sites between two blocked ones occurs with probability \((1-a)^2a^L\), and \((1-a)^2G(a)=a\,e^{-2a}\). The derivative of this fraction at \(a=1\) is \(-e^{-2}\), so a little random blocking leaves more vacancies: the blocked sites cut the row into pieces, and pieces have ends.

Both methods must be modified when adsorbed atoms repel an arriving molecule. Let the rate on an empty bond be \(kr^m\), where \(m=0,1,2\) counts its occupied neighbouring sites. In a fragment of four or more sites between filled ones, the first landing is then no longer uniform, because the bonds at its ends are disfavoured. The recursion must weight each bond by its rate, and it still gives only the final coverage.

The string equations can also be closed, and they keep the time dependence. For \(n\ge3\), \(n-3\) inner bonds have both neighbours inside the string, two inner bonds have one neighbour outside, and two bonds straddle the ends:

\[
\begin{aligned}
\frac{dE_n}{dt}=-k\big\{&(n-3)E_n+2\left[E_{n+1}+r(E_n-E_{n+1})\right]\\
&+2\left[E_{n+2}+r(E_{n+1}-E_{n+2})\right]\big\}.
\end{aligned}
\]

Insert \(E_n=E_3q^{\,n-3}\). The part proportional to \(n-3\) requires \(dq/dt=-kq\), and the rest is the same equation for every \(n\):

\[
\frac{d\ln E_3}{dt}=-2k(1+q)\left[q+r(1-q)\right],\qquad q=e^{-kt}.
\]

For the shorter strings, let \(P=E_4+2r(E_3-E_4)+r^2(E_2-2E_3+E_4)\), which sums over the states of the two sites beside an empty pair. Then

\[
\frac{dE_1}{dt}=-2kP,\qquad
\frac{dE_2}{dt}=-kP-2k\left[E_4+r(E_3-E_4)\right].
\]

These few equations, with \(E_4=E_3q\), are easily integrated numerically.

## Oxygen on RuO\(_2\)(110) before a discharge is struck

The RuO\(_2\)(110) surface carries parallel rows of undercoordinated Ru atoms, and O\(_2\) can dissociate on two neighbours in a row. Consider O\(_2\) held at 1 mTorr and 300 K for 1 s before the plasma is ignited. Rough values are a site spacing of 0.31 nm, a row separation of 0.64 nm and a clean-surface sticking probability of 0.5.

The area per site is \(0.31\times0.64\approx0.20\) nm\(^2\), which means \(5.0\times10^{14}\) sites per cm\(^2\). The molecular flux \(p/\sqrt{2\pi mk_BT}\) is \(3.6\times10^{17}\) cm\(^{-2}\)s\(^{-1}\). With one bond per site,

\[
k\approx0.5\times3.6\times10^{17}\times2.0\times10^{-15}\ \mathrm{s^{-1}}\approx3.6\times10^{2}\ \mathrm{s^{-1}} .
\]

Setting the remaining distance \(e^{-2}[\exp(2e^{-kt})-1]\) to 0.001 gives \(kt=5.6\), or 16 ms at constant pressure. The uncorrelated law would give a coverage of 0.918 at this dose. In the model the jammed rows keep \(0.135\times5.0\times10^{14}\approx6.8\times10^{13}\) lone vacancies per cm\(^2\), on average one per \(e^2=7.4\) sites, or 2.3 nm along a row.

The real surface departs from the model in several ways, sized here with rough inputs, one at a time:

- **Repulsion.** If each occupied neighbour raises the adsorption barrier by 0.02 eV, then \(r=\exp(-0.02\ \mathrm{eV}/k_BT)=0.46\). Integrating the equations above over the 1 s exposure gives a coverage of 0.843, a fall of 0.021.
- **Residual water.** At \(10^{-7}\) Torr, if every water molecule that hits a lone site sticks and stays, 9% of the lone sites are filled in 1 s. This adds 0.012 to the filled fraction, though not as oxygen. The figure assumes rows free of water when O\(_2\) is admitted. Water that arrives earlier blocks sites at 0.095 s\(^{-1}\), and by the blocking result above the oxygen coverage becomes \(a-a\,e^{-2a}\): 0.76 after a wait of 1 s (\(a=0.91\)) and 0.21 after 10 s (\(a=0.39\)).
- **Steps.** A terrace 30 nm long has 97 sites per row, and its ends cost \(2e^{-2}/97=0.003\).
- **Hopping.** With a barrier of 1.0 eV and a prefactor of \(10^{13}\) s\(^{-1}\), an atom hops into a given neighbouring vacancy at \(1.6\times10^{-4}\) s\(^{-1}\). A vacancy has two such neighbours and so moves about \(3\times10^{-4}\) times in 1 s. One move per second is reached near 380 K; well above that temperature vacancies can meet and be refilled within the 1 s exposure, and the coverage rises past the jamming value as long as desorption remains slow. This window depends on the assumed barrier: with 1.6 eV instead of 1.0 eV, one move per second needs about 600 K, where the desorption rate of the next item is already about \(10^{3}\) s\(^{-1}\).
- **Desorption.** A barrier of 1.2 eV with the same prefactor gives \(7\times10^{-8}\) s\(^{-1}\) per adjacent pair, negligible here.

With these inputs, and rows that are clean when O\(_2\) is admitted, repulsion matters most. Its size depends strongly on the assumed 0.02 eV: 0.05 eV gives 0.820, and with 0.1 eV the rows are not yet jammed after 1 s, the coverage being about 0.67 against a final 0.805. Other effects are not sized, among them a mobile molecular precursor, motion of the energetic fragments just after dissociation and exchange of atoms between rows. The value 0.865 is thus a reference for this surface, not a prediction to three figures.

Ignition removes a basic assumption, because single O atoms can adsorb on lone sites. For an atom density \(n_{\rm O}=10^{12}\) cm\(^{-3}\) at 300 K and unit sticking, the flux \(n_{\rm O}\bar v/4\), with \(\bar v=\sqrt{8k_BT/\pi m_{\rm O}}\), times the site area gives a filling rate of 31 s\(^{-1}\). A lone vacancy then lasts about 32 ms. In the running discharge, atoms also arrive at occupied sites and may recombine there, which reopens vacancies. The steady coverage depends on the balance of those processes with the continuing adsorption of O\(_2\) on adjacent vacancies, and on any removal of atoms by ions, which is not treated here. The jamming value is a reference only for the surface at the moment the discharge starts.

Numerical values quoted here were computed with a short program.
